# Spin crossover: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Spin crossover of independent Fe(II) molecules (model FeN6 core).
# Result under test: high-spin fraction x = 1/(1+exp((dH - T dS)/kT)),
# x = 1/2 at T_half = dH(T_half)/dS(T_half), dS = k ln5 + dS_vib,
# dS_vib = k sum[s(u_HS) - s(u_LS)], s(u) = u/(e^u-1) - ln(1-e^-u), u = w/kT.
# Symbols: d... = HS minus LS per molecule; w = vibrational quantum; dE = gap
# between well minima; D = zero-field splitting; delta = orbital splitting.
# Units: energies mRy, entropies and heat capacities in k, temperature K.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

Ry = sc.physical_constants['Rydberg constant times hc in J'][0]
a0 = sc.physical_constants['Bohr radius'][0]
k = sc.k/Ry*1e3
kJmol = Ry*1e-3*sc.N_A/1e3
dE = 12.0
LS, HS, NM = np.array([3.5, 2.0]), np.array([2.0, 1.5]), np.array([6, 9])
ln5 = np.log(5)

# ---- closed formulas
s = lambda u: u/np.expm1(u) - np.log(-np.expm1(-u))
c = lambda u: u*u*np.exp(u)/np.expm1(u)**2
e = lambda w, T: w/2 + w/np.expm1(w/(k*T))
dSv = lambda T: NM @ (s(HS/(k*T)) - s(LS/(k*T)))
dS = lambda T: ln5 + dSv(T)
dH = lambda T: dE + NM @ (e(HS, T) - e(LS, T))
dC = lambda T: NM @ (c(HS/(k*T)) - c(LS/(k*T)))
xf = lambda T: 1/(1 + np.exp(dH(T)/(k*T) - dS(T)))

# ---- explicit sums over all vibronic levels
n = np.arange(201)
def count(m):
    g = np.ones(len(n))
    for _ in range(m - 1):
        g = np.convolve(g, np.ones(len(n)))[:len(n)]
    return g
G = np.outer(count(6), count(9))
def state(w, g, E0, T):
    E = E0 + w[0]*(n[:, None] + 3.0) + w[1]*(n[None, :] + 4.5)
    Z = np.sum(g*G*np.exp(-E/(k*T)))
    lnp = -E/(k*T) - np.log(Z)
    P = g*G*np.exp(lnp)
    return Z, np.sum(P*E), -np.sum(P*lnp)
def xb(T, gap=dE, hs=HS):
    a, b = state(LS, 1, 0, T)[0], state(hs, 5, gap, T)[0]
    return b/(a + b)
lnK = lambda T: np.log(xb(T)/(1 - xb(T)))
def Utot(T):
    a, b = state(LS, 1, 0, T), state(HS, 5, dE, T)
    return (a[0]*a[1] + b[0]*b[1])/(a[0] + b[0])
def gibbs(E, kT):
    p = np.exp(-(E - E.min())/kT); p /= p.sum(); p = p[p > 1e-300]
    return -np.sum(p*np.log(p))

for T in (60., 150., 250., 400.):
    a, b = state(LS, 1, 0, T), state(HS, 5, dE, T)
    assert abs(xb(T) - xf(T)) < 1e-10
    assert abs(b[1] - a[1] - dH(T)) < 1e-9 and abs(b[2] - a[2] - dS(T)) < 1e-9
    g = dH(T)/(k*T) - dS(T)
    r = minimize_scalar(lambda x: x*g + x*np.log(x) + (1-x)*np.log(1-x),
                        bounds=(1e-12, 1-1e-12), method='bounded', options={'xatol': 1e-11})
    assert abs(r.x - xb(T)) < 1e-6
    h = 1e-7
    vh = (lnK(1/(1/T + h)) - lnK(1/(1/T - h)))/(2*h)
    assert abs(vh*k/dH(T) + 1) < 1e-6
    x = xf(T)
    C = (1-x)*NM @ c(LS/(k*T)) + x*NM @ c(HS/(k*T)) + x*(1-x)*(dH(T)/(k*T))**2
    assert abs((Utot(T + .01) - Utot(T - .01))/.02/k/C - 1) < 1e-6

Th = brentq(lambda T: xb(T) - .5, 50, 400, xtol=1e-11)
assert abs(Th - dH(Th)/dS(Th)) < 1e-6
H0, S0, C0, kT = dH(Th), dS(Th), dC(Th), k*Th
slope = S0/(4*Th)
assert abs((xb(Th + .01) - xb(Th - .01))/.02/slope - 1) < 1e-6
miss = np.mean([dH(T)/dS(T) - Th for T in (Th - 2, Th + 2)])
assert abs(miss/(C0*4/(2*Th*S0)) - 1) < 1e-2
for T in (Th - 30, Th + 30):
    l0 = -H0/k*(1/T - 1/Th)
    l1 = l0 + C0*(np.log(T/Th) + Th/T - 1)
    assert abs(l1 - lnK(T)) < 0.3*abs(l0 - lnK(T))
grid = np.linspace(20, 400, 60)
dZ = NM @ (HS - LS)/2
assert np.all(np.diff([xb(T) for T in grid]) > 0)
assert 6.0 + dZ < 0 and min(xb(T, gap=6.0) for T in grid) > .5
Tspin = dE/(k*ln5)
assert abs(brentq(lambda T: xb(T, hs=LS) - .5, 300, 2000) - Tspin) < 1e-5

# ---- four molecules enumerated state by state, without and with coupling
lev = np.array([0, 3.5, 2, 2, 2, 2, 2, 4.]); hs = np.array([0, 0, 1, 1, 1, 1, 1, 1.])
idx = np.array(list(itertools.product(range(8), repeat=4)))
x1 = np.sum(hs*np.exp(-lev/kT))/np.sum(np.exp(-lev/kT))
fr = hs[idx].mean(1)
def moments(J):
    w = np.exp(-(lev[idx].sum(1) + J*4*fr*(1 - fr))/kT); w /= w.sum()
    return w @ fr, w @ fr**2 - (w @ fr)**2
m, v = moments(0.)
assert abs(m - x1) < 1e-12 and abs(v - x1*(1 - x1)/4) < 1e-12
assert abs(moments(2.)[0] - x1) > 1e-3

# ---- S^2 on determinants; spin orbital 2i = up, 2i+1 = down; i<3 is t2g
def spin(nt):
    B = [d for d in itertools.combinations(range(10), 6)
         if nt is None or sum(o < 6 for o in d) == nt]
    pos = {d: i for i, d in enumerate(B)}
    Sp = np.zeros((len(B), len(B)))
    for d in B:
        for o in d:
            if o % 2 and o - 1 not in d:
                Sp[pos[tuple(sorted(set(d) - {o} | {o - 1}))], pos[d]] += 1
    Sz = np.array([sum(.5 - o % 2 for o in d) for d in B])
    ev = np.linalg.eigvalsh(Sp.T @ Sp + np.diag(Sz**2 + Sz))
    return len(B), int(np.sum(abs(ev - 6) < 1e-9)), int(np.sum(Sz == 2)), ev.max()
nL, nH, nA = spin(6), spin(4), spin(None)
assert nL[0] == 1 and abs(nL[3]) < 1e-12
assert nH[1] == 5*nH[2] == 15 and abs(nA[3] - 6) < 1e-9
M = np.arange(-2, 3.)
assert abs((ln5 - gibbs(.01*M**2, 1.))/(1.4e-4) - 1) < 1e-2
sorb = lambda y: np.log(1 + 2*np.exp(-y)) + 2*y*np.exp(-y)/(1 + 2*np.exp(-y))
D = 0.1
for dl in (0., 2., 10.):
    E15 = np.add.outer(dl*np.array([1, 0, 1.]), D*M**2).ravel()
    assert abs(gibbs(E15, kT) - gibbs(D*M**2, kT) - sorb(dl/kT)) < 1e-12

# ---- mode count from a spring model of the octahedron
X = np.vstack([np.zeros(3), np.eye(3), -np.eye(3)])
def modes(rmax):
    Hs = np.zeros((21, 21))
    for i, j in itertools.combinations(range(7), 2):
        d = X[i] - X[j]; rr = np.linalg.norm(d)
        if rr < rmax:
            b = np.zeros(21); b[3*i:3*i+3] = d/rr; b[3*j:3*j+3] = -d/rr
            Hs += np.outer(b, b)
    return int(np.sum(np.linalg.eigvalsh(Hs) > 1e-9))
nst, nall = modes(1.1), modes(1.5)
assert nst == 6 and nall == 15

# ---- oscillator on a grid (hbar = mass = 1), centred and shifted
q = np.linspace(-10, 10, 201); dq = q[1] - q[0]
dd = np.subtract.outer(np.arange(201), np.arange(201))
Tm = np.where(dd == 0, np.pi**2/3, 2*(-1.)**dd/np.maximum(dd**2, 1))/(2*dq**2)
for w in (3.5, 2.0):
    for q0 in (0., 1.37):
        E = np.linalg.eigvalsh(Tm + np.diag(.5*w*w*(q - q0)**2))
        assert abs(gibbs(E, kT) - s(w/kT)) < 1e-8
U = sp.symbols('u', positive=True)
sU = U/(sp.exp(U) - 1) - sp.log(1 - sp.exp(-U))
dif = sp.diff(sU, U) + U*sp.exp(U)/(sp.exp(U) - 1)**2
assert all(abs(dif.subs(U, sp.Rational(j, 3)).evalf(30)) < 1e-20 for j in (1, 4, 11))
ssum = lambda u: gibbs(u*np.arange(5000.), 1.)
assert abs((ssum(.02) - 1 + np.log(.02))/.02**2*24 - 1) < 1e-3
Scl = NM @ np.log(LS/HS)
hot = np.geomspace(20, 1e4, 40)
vib = lambda T, a, b: sum(m_*(ssum(y/(k*T)) - ssum(z/(k*T))) for m_, z, y in zip(NM, a, b))
assert all(0 < vib(T, LS, HS) < Scl for T in hot)
assert abs(vib(1e4, LS, HS) - Scl) < 1e-2
rcrit = 5**(1/15)
assert 1.10 < rcrit < 1.13
assert max(vib(T, LS, LS/1.10) for T in hot) < ln5 < vib(1e4, LS, LS/1.13)
Ts = brentq(lambda T: dSv(T) - ln5, 20, 300)
assert vib(Ts - 5, LS, HS) < ln5 < vib(Ts + 5, LS, HS) and dSv(Th) > ln5

# ---- worked example
print(f"k = {k:.6e} mRy/K; 1 mRy = {kJmol:.5f} kJ/mol; R = {sc.R:.4f} J/(mol K)")
print(f"input dE = {dE} mRy")
print(f"input 6 stretches LS {LS[0]} HS {HS[0]} mRy; 9 bends LS {LS[1]} HS {HS[1]} mRy")
print(f"determinants: t2g6 {nL[0]}, t2g4eg2 {nH[0]}, d6 {nA[0]}")
print(f"t2g4eg2: M_S=2 determinants {nH[2]}, quintet states {nH[1]}; d6 quintets {nA[1]}")
print(f"modes: total {nall}, stretches {nst}, bends {nall - nst}")
print(f"dZPE = {dZ:.3f} mRy; dG(0) = {dE + dZ:.3f} mRy")
print(f"T_half = {Th:.2f} K; kT_half = {kT:.4f} mRy")
for nm, i in (("stretch", 0), ("bend", 1)):
    a, b = LS[i]/kT, HS[i]/kT
    print(f"{nm}: u_LS {a:.4f} u_HS {b:.4f} s_LS {s(a):.4f} s_HS {s(b):.4f} k")
    print(f"{nm}: group dS {NM[i]*(s(b) - s(a)):.4f} k, classical {NM[i]*np.log(a/b):.4f} k")
print(f"thermal vibrational energy change = {H0 - dE - dZ:.4f} mRy")
print(f"dH(T_half) = {H0:.4f} mRy = {H0*kJmol:.3f} kJ/mol; dH/k = {H0/k:.1f} K")
print(f"dS_spin = {ln5:.4f} k = {ln5*sc.R:.2f} J/(mol K)")
print(f"dS_vib = {dSv(Th):.4f} k = {dSv(Th)*sc.R:.2f} J/(mol K)")
print(f"dS = {S0:.4f} k = {S0*sc.R:.2f} J/(mol K)")
print(f"dS_vib/dS_spin = {dSv(Th)/ln5:.3f}; vibrational share = {100*dSv(Th)/S0:.1f} %")
print(f"classical bound on dS_vib = {Scl:.4f} k")
print(f"geometric-mean ratio = {np.exp(Scl/15):.4f}; needed 5^(1/15) = {rcrit:.4f}")
print(f"T* (dS_vib = ln5) = {Ts:.1f} K")
print(f"dC(T_half) = {C0:.4f} k; crossover term dS^2/4 = {S0**2/4:.3f} k")
print(f"dx/dT at T_half = {slope:.6f} 1/K")
for f, sg in ((.2, 1), (.8, -1)):
    print(f"T(x={f}): exact {brentq(lambda T: xb(T) - f, 50, 400):.2f} K, "
          f"constant dH,dS {1/(1/Th + sg*k*np.log(4)/H0):.2f} K")
for T in (100., 150., 200., 250., 300., 400.):
    print(f"T = {T:.0f} K: x exact {xb(T):.4f}, constant {1/(1 + np.exp(H0/k*(1/T - 1/Th))):.4f}")
print(f"300 K: dH {dH(300.):.4f} mRy, dS {dS(300.):.4f} k, ratio {dH(300.)/dS(300.)/k:.2f} K")
print(f"no softening: T_half = {Tspin:.1f} K, x(T->inf) = {1/(1 + np.exp(-ln5)):.4f}")
print(f"D = {D} mRy: spin entropy {gibbs(D*M**2, kT):.4f} k, estimate {ln5 - 1.4*(D/kT)**2:.4f} k")
for dl in (0., 2., 10.):
    print(f"delta = {dl:.0f} mRy: extra orbital entropy {sorb(dl/kT):.4f} k")
print(f"ln 15 = {np.log(15):.4f} k = {np.log(15)*sc.R:.2f} J/(mol K)")
print(f"p dV (1 bar, 100 bohr^3) = {sc.bar*100*a0**3/Ry*1e3:.2e} mRy")
print("success")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 73, in <module>
    assert abs(Th - dH(Th)/dS(Th)) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault is a unit slip in the program, not in the physics: dS is held in units of k and dH in mRy, so dH/dS is kT in mRy, and the test compared it with a temperature in kelvin. The temperature is dH/(k dS), and the missing factor k is now supplied through a function Tratio. It is used in the failing test, in the following Newton-step test (which had the same slip but was never reached) and in the printed 300 K ratio (which was already correct). No tolerance, parameter or test is otherwise changed or removed.

The change:

```diff
@@ -5,5 +5,6 @@
 # Symbols: d... = HS minus LS per molecule; w = vibrational quantum; dE = gap
 # between well minima; D = zero-field splitting; delta = orbital splitting.
-# Units: energies mRy, entropies and heat capacities in k, temperature K.
+# Units: energies mRy, entropies and heat capacities in k, temperature K,
+# so the temperature dH/dS is evaluated as dH/(k*dS).
 import itertools
 import numpy as np
@@ -29,4 +30,5 @@
 dC = lambda T: NM @ (c(HS/(k*T)) - c(LS/(k*T)))
 xf = lambda T: 1/(1 + np.exp(dH(T)/(k*T) - dS(T)))
+Tratio = lambda T: dH(T)/(k*dS(T))   # enthalpy over entropy, in kelvin
 
 # ---- explicit sums over all vibronic levels
@@ -71,9 +73,9 @@
 
 Th = brentq(lambda T: xb(T) - .5, 50, 400, xtol=1e-11)
-assert abs(Th - dH(Th)/dS(Th)) < 1e-6
+assert abs(Th - Tratio(Th)) < 1e-6
 H0, S0, C0, kT = dH(Th), dS(Th), dC(Th), k*Th
 slope = S0/(4*Th)
 assert abs((xb(Th + .01) - xb(Th - .01))/.02/slope - 1) < 1e-6
-miss = np.mean([dH(T)/dS(T) - Th for T in (Th - 2, Th + 2)])
+miss = np.mean([Tratio(T) - Th for T in (Th - 2, Th + 2)])
 assert abs(miss/(C0*4/(2*Th*S0)) - 1) < 1e-2
 for T in (Th - 30, Th + 30):
@@ -191,5 +193,5 @@
 for T in (100., 150., 200., 250., 300., 400.):
     print(f"T = {T:.0f} K: x exact {xb(T):.4f}, constant {1/(1 + np.exp(H0/k*(1/T - 1/Th))):.4f}")
-print(f"300 K: dH {dH(300.):.4f} mRy, dS {dS(300.):.4f} k, ratio {dH(300.)/dS(300.)/k:.2f} K")
+print(f"300 K: dH {dH(300.):.4f} mRy, dS {dS(300.):.4f} k, ratio {Tratio(300.):.2f} K")
 print(f"no softening: T_half = {Tspin:.1f} K, x(T->inf) = {1/(1 + np.exp(-ln5)):.4f}")
 print(f"D = {D} mRy: spin entropy {gibbs(D*M**2, kT):.4f} k, estimate {ln5 - 1.4*(D/kT)**2:.4f} k")
```

Output now:

```
k = 6.333623e-03 mRy/K; 1 mRy = 1.31275 kJ/mol; R = 8.3145 J/(mol K)
input dE = 12.0 mRy
input 6 stretches LS 3.5 HS 2.0 mRy; 9 bends LS 2.0 HS 1.5 mRy
determinants: t2g6 1, t2g4eg2 90, d6 210
t2g4eg2: M_S=2 determinants 3, quintet states 15; d6 quintets 25
modes: total 15, stretches 6, bends 9
dZPE = -6.750 mRy; dG(0) = 5.250 mRy
T_half = 210.65 K; kT_half = 1.3342 mRy
stretch: u_LS 2.6234 u_HS 1.4991 s_LS 0.2806 s_HS 0.6838 k
stretch: group dS 2.4196 k, classical 3.3577 k
bend: u_LS 1.4991 u_HS 1.1243 s_LS 0.6838 s_HS 0.9339 k
bend: group dS 2.2507 k, classical 2.5891 k
thermal vibrational energy change = 3.1282 mRy
dH(T_half) = 8.3782 mRy = 10.998 kJ/mol; dH/k = 1322.8 K
dS_spin = 1.6094 k = 13.38 J/(mol K)
dS_vib = 4.6702 k = 38.83 J/(mol K)
dS = 6.2797 k = 52.21 J/(mol K)
dS_vib/dS_spin = 2.902; vibrational share = 74.4 %
classical bound on dS_vib = 5.9468 k
geometric-mean ratio = 1.4865; needed 5^(1/15) = 1.1133
T* (dS_vib = ln5) = 80.3 K
dC(T_half) = 2.1296 k; crossover term dS^2/4 = 9.859 k
dx/dT at T_half = 0.007453 1/K
T(x=0.2): exact 171.37 K, constant dH,dS 172.56 K
T(x=0.8): exact 267.57 K, constant dH,dS 270.33 K
T = 100 K: x exact 0.0026, constant 0.0010
T = 150 K: x exact 0.0847, constant 0.0732
T = 200 K: x exact 0.4179, constant 0.4172
T = 250 K: x exact 0.7341, constant 0.7288
T = 300 K: x exact 0.8777, constant 0.8665
T = 400 K: x exact 0.9622, constant 0.9513
300 K: dH 9.3074 mRy, dS 6.8694 k, ratio 213.92 K
no softening: T_half = 1177.2 K, x(T->inf) = 0.8333
D = 0.1 mRy: spin entropy 1.6018 k, estimate 1.6016 k
delta = 0 mRy: extra orbital entropy 1.0986 k
delta = 2 mRy: extra orbital entropy 0.8321 k
delta = 10 mRy: extra orbital entropy 0.0094 k
ln 15 = 2.7081 k = 22.52 J/(mol K)
p dV (1 bar, 100 bohr^3) = 6.80e-04 mRy
success
```
